**Breakdown length of the gradual channel approximation**

The gradual channel approximation drops the lateral curvature of the potential from Poisson's equation. The channel potential that results has a lateral curvature of its own, which can be compared with the term that was kept. At pinch-off this comparison fixes a distance from the drain within which the approximation contradicts its premise.

**Premises and conventions**

An n-channel MOSFET has a uniformly doped p-type body with acceptor density NA and permittivity ε. The coordinate x runs from the oxide interface into the body, and y runs along the channel from the source (y = 0) to the drain (y = L). Nothing varies along the channel width Z. The potential ψ is measured from the neutral body, q is the positive elementary charge, and source and body are grounded. Primes denote derivatives with respect to y.

The derivation rests on five premises.

1. The inversion layer is a sheet of zero thickness at x = 0. Below it lies a fully depleted region of charge density −q NA, which ends abruptly at the depth W(y).
2. The surface potential is ψs(y) = φ0 + V(y), where φ0 > 0 is constant. V is the electron quasi-Fermi potential of the channel, counted positive toward the drain, with V(0) = 0 and V(L) = VDS.
3. The field is treated as vertical in the oxide and in the depletion region when the charges are calculated. This is the gradual channel approximation.
4. The depletion charge is linearised in V about the source.
5. The mobility μ is constant, and the steady drain current I is the same at every y.

**Step 1: the vertical problem**

In the depletion region Poisson's equation reads

∂²ψ/∂x² + ∂²ψ/∂y² = k, with k = q NA/ε. (1)

The gradual channel approximation omits the second term on the left, so that ∂²ψ/∂x² = k. Both ψ and ∂ψ/∂x vanish at x = W. Two integrations give

ψ(x, y) = (k/2)[W(y) − x]², ψs = kW²/2. (2)

The magnitude of the depletion charge per area is therefore

|Qd| = q NA W = √(2 ε q NA ψs). (3)

**Step 2: the inversion charge**

Let Cox be the oxide capacitance per area, VG the gate voltage and VFB the flat-band voltage. Gauss's law at the interface gives

Cox(VG − VFB − φ0 − V) = |Qi| + |Qd|, (4)

where Qi is the inversion charge per area. Linearising equation (3) about V = 0 gives

|Qd(V)| = |Qd(0)| + Cd V, Cd = √[ε q NA/(2φ0)]. (5)

Define the threshold voltage VT = VFB + φ0 + |Qd(0)|/Cox, the gate overdrive VGT = VG − VT > 0, and the body factor

m = 1 + Cd/Cox. (6)

Equation (4) then becomes

|Qi| = Cox(VGT − mV). (7)

**Step 3: the channel potential at pinch-off**

Drift and diffusion together give a current density of magnitude q μ n dV/dy, where n is the electron density. Integrated over the depth of the sheet and the width Z, this gives

I = Z μ Cox(VGT − mV) dV/dy. (8)

Since I does not depend on y, integration from the source to y gives

I y = Z μ Cox(VGT V − mV²/2). (9)

Pinch-off is the drain voltage at which equation (7) vanishes at y = L, namely VDS = VGT/m. Setting y = L and V = VGT/m in equation (9) gives

I = Z μ Cox VGT²/(2mL). (10)

Dividing equation (9) by I L, with I from equation (10), gives

y/L = 2(mV/VGT) − (mV/VGT)². (11)

Subtracting both sides from 1 completes the square:

1 − y/L = (1 − mV/VGT)². (12)

The inversion charge cannot be negative in magnitude, so mV/VGT ≤ 1 and the non-negative root applies:

V(y) = (VGT/m)[1 − √(1 − y/L)]. (13)

**Step 4: the lateral curvature**

Differentiating equation (13) once gives

V′ = [VGT/(2mL)] (1 − y/L)^(−1/2). (14)

A second differentiation brings down a factor −1/2 from the exponent and −1/L from the inner derivative, whose product is positive:

V″ = [VGT/(4mL²)] (1 − y/L)^(−3/2). (15)

The curvature is positive and diverges at the drain. Because φ0 is constant, ψs″ = V″.

**Step 5: where in depth the curvature is largest**

The omitted term in equation (1) is needed throughout the depletion region. Differentiating equation (2) twice at fixed x gives

∂²ψ/∂y² = k[W′² + (W − x)W″]. (16)

At x = 0 this equals (kW²/2)″ = ψs″ = V″. Its variation with depth is set by the sign of W″. Differentiating W² = 2ψs/k twice and eliminating W′ gives

k²W³W″ = 2ψs ψs″ − ψs′². (17)

Write u = 1 − y/L and VP = VGT/m. Inserting equations (13) to (15) gives

2ψs ψs″ − ψs′² = [VP/(4L²u^(3/2))] [2φ0 + 2VP − 3VP√u]. (18)

For u ≤ 4/9 the last term in the bracket is at most 2VP in magnitude, so the bracket is positive and W″ > 0. In this part of the channel the lateral curvature is positive and decreases with depth. Its largest value is the surface value V″, and the surface is where the approximation is first violated as the drain is approached.

**Step 6: the breakdown length**

The approximation requires the omitted curvature to be small compared with k. Take as the criterion of breakdown the point where the two are equal at the surface:

V″ = q NA/ε. (19)

If the lateral curvature of the solution were restored in equation (1) at this point, it would balance the whole depletion charge and leave no vertical curvature. That contradicts the equation ∂²ψ/∂x² = k from which the solution was built.

Let ΔL = L − y be the distance of this point from the drain, so that 1 − y/L = ΔL/L. Equations (15) and (19) give

(ΔL/L)^(3/2) = ε VGT/(4 m q NA L²). (20)

Raising both sides to the power 2/3 gives the result:

**ΔL = L [ε VGT/(4 m q NA L²)]^(2/3).** (21)

The point lies inside the channel if the bracket is less than 1. It lies in the region covered by Step 5 if ΔL/L ≤ 4/9. Since V″ increases toward the drain, the omitted term exceeds the retained one at the surface everywhere within ΔL of the drain.

**Step 7: scaling and tolerance**

At fixed VGT, m, NA and ε, equation (21) gives

ΔL/L ∝ L^(−4/3), ΔL ∝ L^(−1/3). (22)

A shorter channel thus has a larger breakdown length, and the fraction of the channel affected grows faster still.

Equality is a lenient criterion. At a distance s from the drain, equations (15) and (20) give the ratio of omitted to retained curvature at the surface as

V″/k = (ΔL/s)^(3/2). (23)

If this ratio may not exceed a tolerance δ, the excluded distance is s = ΔL δ^(−2/3). For δ = 1/10 it is 10^(2/3) ΔL.

**Numerical illustration**

Consider a silicon nMOSFET with NA = 10¹⁷ cm⁻³ and L = 1000 nm. The relative permittivity of silicon is 11.7 (compiled value, Ioffe Institute). The remaining parameters belong to a model device: an assumed surface potential at the source φ0 = 0.8 V, an assumed gate oxide of thickness 7 nm and relative permittivity 3.9, and an assumed overdrive VGT = 1 V.

With Cox equal to the oxide permittivity divided by the oxide thickness, equations (5) and (6) give m = 1.21. The pinch-off voltage is VGT/m = 0.829 V. The bracket in equation (21) is

ε VGT/(4 m q NA L²) = 0.00134,

and therefore

ΔL/L = 0.0122, ΔL = 12.2 nm.

This fraction is below 4/9, as Step 5 requires. With the tolerance δ = 1/10 the excluded distance becomes 56.4 nm. For this model device, the gradual channel approximation violates its premise at the surface within 12.2 nm of the drain at pinch-off.